Franz-Keldysh oscillations in GaAs and the field read from them

**Problem**

A GaAs layer near room temperature is in a uniform field of 5.0×10⁻⁴ V/Å (50 kV/cm). Take these rough typical values: gap Eg = 1.42 eV, electron mass 0.067 m₀, heavy-hole mass along the field 0.35 m₀, Lorentzian half width γ = 0.008 eV, momentum energy Ep = 25 eV. The light is polarised across the field.

(a) For parabolic bands and no electron-hole attraction, find the field-induced change Δε₂ of the absorptive dielectric function, and generate it for the heavy-hole edge.

(b) Find how the energies of its extrema depend on their number n. Recover the field from a straight-line fit, taking the reduced mass and the gap as known.

(c) Estimate how far the main neglected effects move the recovered field.

**Solution**

Algebra is in atomic units. F is the force on the electron, E the photon energy, W = E − Eg, and μ the reduced mass: 0.067·0.35/0.417 = 0.05624.

**(a) The spectrum**

*From absorption to a pair density.* Light of field amplitude ℰ and frequency E perturbs the electrons with amplitude (ℰ/2E)p. The golden rule gives a transition rate per volume

R = 2π (ℰ/2E)² M ρ(W).

M is the squared momentum matrix element summed over spin. The photon creates electron and hole at the same place, so ρ(W) = Σ|φ(0)|² δ(W − ε), where φ is the wave function of relative motion and ε its energy. The absorbed power E·R must equal ε₂Eℰ²/(8π), hence

ε₂ = (4π²/E²) M ρ(W).

With P = |⟨S|pₓ|X⟩| and Ep = 2P², a heavy-hole state (X ± iY)/√2 contributes P²/2. The two spins give M = P² = Ep/2. Light-hole states contribute P²/6 each, so M = Ep/6.

*Motion along the field.* The equation is −φ″/(2μ) + Fzφ = εφ. Define

κ = (2μF)^(1/3), θ = F/κ = (F²/2μ)^(1/3), so that κ² = 2μθ.

With u = κ(z − ε/F) the equation becomes d²φ/du² = uφ, and the solution that decays uphill is N Ai(u). Since ∫Ai(κ(z−a))Ai(κ(z−b))dz = δ(a−b)/κ², and δ(a−b) = Fδ(ε−ε′) for a = ε/F, energy normalisation requires N² = κ²/F = κ/θ. Thus

|φ(0)|² = (κ/θ) Ai²(−ε/θ).

*Transverse motion.* The motion across the field is free, and we give it the same reduced mass μ. For a single hole band this simplification affects only the overall size of Δε₂, not the positions of its extrema. Free motion in two dimensions has μ/(2π) states per area and energy. Adding all ε below W, with t = −ε/θ and x = W/θ,

ρ = (μκ/2π) ∫ Ai²(t) dt, t from −x to ∞.

Because Ai″ = tAi, the derivative of tAi² − Ai′² is Ai². Therefore

ρ = (μκ/2π) [Ai′²(−x) + x Ai²(−x)].

For weak field x is large, and Ai²(−x) averages to 1/(2π√x). The bracket, whose x-derivative is Ai²(−x), then tends to √x/π, and ρ to the zero-field value (2μ)^(3/2)√W/(4π²).

This density was tested by diagonalizing the relative motion on a grid from −4200 to 800 Å in steps of 1 Å. Both sides were smoothed with a Gaussian of width 0.010 eV and compared for W from 0.03 to 0.15 eV. The largest relative difference was 9.2×10⁻⁵, while the field itself changes the density there by up to 4.8 %.

*Broadening.* Subtract the zero-field term and define, with all Airy functions taken at −X,

H(X) = Ai′(Bi′ + iAi′) + X Ai(Bi + iAi) − i√X/π.

On the real axis Im H is the sharp field-induced change. In the upper half plane H is analytic. At large |X| there, the exponentials of Ai and of Bi + iAi cancel in the smooth part of the products, which the last term removes to leading order. What remains tends to zero. For such a function a Lorentzian average along the real axis equals its value at X = x + ig, with g = γ/θ. Hence

Δε₂ = (4π²/E²) M (μκ/2π) Im H(x + ig).

Direct convolution at five energies agreed with Im H to within 1.7×10⁻⁶.

*Numbers.* In eV and Å, √(2m₀)/ħ = 0.51232 eV^(−1/2) Å⁻¹, so

θ = [5.0×10⁻⁴/(0.51232·√0.05624)]^(2/3) = 0.0257 eV,

1/κ = θ/F = 51.4 Å, and g = 0.008/0.02568 = 0.31.

Locating the extrema of the generated spectrum gives the table below. Number 0 is the first minimum above the gap.

n | W (eV) | W^(3/2) (eV^(3/2)) | Δε₂
0 | 0.0147 | 0.00179 | −0.0193
1 | 0.0468 | 0.01011 | +0.0101
2 | 0.0732 | 0.01979 | −0.0047
3 | 0.0951 | 0.02933 | +0.0036
4 | 0.1151 | 0.03903 | −0.0023
5 | 0.1333 | 0.04866 | +0.0020
6 | 0.1505 | 0.05836 | −0.0014
7 | 0.1666 | 0.06802 | +0.0013
8 | 0.1821 | 0.07772 | −0.0010

**(b) The law of the extrema**

*Leading order.* Differentiating H and using the Airy equation leaves

dH/dX = Ai(Bi + iAi) − i/(2π√X).

For large X near the positive axis, put χ = (2/3)X^(3/2) + π/4. Then Ai ≈ sin χ/(√π X^(1/4)) and Bi + iAi ≈ e^(iχ)/(√π X^(1/4)). Their product is (e^(2iχ) − 1)/(2πi√X). The constant part cancels the subtracted term, and e^(2iχ) = i e^(iΦ), so

dH/dX ≈ e^(iΦ)/(2π√X), Φ = (4/3)X^(3/2).

Since Φ′ = 2√X and H vanishes at infinity, integration to leading order gives

H ≈ −i e^(iΦ)/(4πX).

Without broadening this is Im H ≈ −cos Φ/(4πx). The extrema lie near Φ = nπ, with minima for even n and maxima for odd n. Broadening multiplies the oscillation by exp(−2g√x), because Im Φ ≈ 2g√x.

The size can be checked at n = 1, where x = 0.0468/0.0257 = 1.82. With e² = 14.40 eV Å, the prefactor is

2π·14.40·(12.5/1.467²)·0.05624/51.4 = 0.575,

and exp(−2·0.31·1.35)/(4π·1.82) = 0.019. The product is 0.011, against 0.0101 in the table.

*Next order.* Write Ai(−x) as an amplitude m times sin φ, with m²φ′ = 1/π. The Airy equation gives φ′² = x + m″/m. Inserting m ∝ x^(−1/4) gives m″/m = 5/(16x²), so φ′ ≈ √x + (5/32)x^(−5/2) and

φ ≈ (2/3)x^(3/2) + π/4 − (5/48)x^(−3/2).

The phase of dH/dX contains 2φ and is thus lowered by 5/(24x^(3/2)). Broadening lowers Re Φ by g²/(2√x), and the factor 1/√X lowers the phase by a further g/(2x). Setting the oscillating part of Im dH/dX to zero gives

(4/3)x^(3/2) = nπ + g/(2x) + g²/(2√x) + 5/(24x^(3/2)).

The factor 1/E² in ε₂ adds a shift of about −θ/(E√x), which is −0.013 rad at n = 1.

For n = 3 to 8 the extrema of Im H follow this law within 0.011 rad. A smooth remainder accounts for that size. The amplitude m² = 1/(πφ′) is smaller than 1/(π√x) by the fraction 5/(32x³), which leaves a small non-oscillating slope. It moves minima up and maxima down in phase by about 5e^(2g√x)/(32x³), or 0.010 rad at n = 3. The same term makes successive steps of W^(3/2) in the table alternate slightly.

*The slope.* The correction terms fade with n. Since θ^(3/2) = F/√(2μ), what remains is

W^(3/2) = (3π/4) n F/√(2μ) + constant.

With s the slope against n,

F = 4s√(2μ)/(3π).

A constant error in numbering does not matter. A signal that mixes real and imaginary parts, Im(e^(iα)H) ≈ −cos(Φ + α)/(4πx), has extrema at Φ = nπ − α, so to leading order α changes the intercept and not the slope.

*Recovered field.* A least-squares line through n = 1 to 8 has s = 0.009657 eV^(3/2). In eV and Å,

F = [4/(3π)]·0.51232·√0.05624·0.009657 = 4.98×10⁻⁴ eV/Å.

The field is 4.98×10⁻⁴ V/Å, or 49.8 kV/cm, which is 0.4 % below the input. The sign follows from the corrections: together with the smooth remainder and the factor 1/E², they put the extrema above Φ = nπ by 0.13 rad at n = 1 but only 0.05 rad at n = 8, so the extrema are slightly too close together in W^(3/2). Fitting n = 3 to 8 reduces the deficit to 0.2 %.

With masses, gap and half width held fixed, inputs of 3.0×10⁻⁴ and 8.0×10⁻⁴ V/Å return 2.98×10⁻⁴ and 7.97×10⁻⁴ V/Å. At the original field, a mixed signal with α = π/3, fitted for n = 2 to 8, returns 4.98×10⁻⁴ V/Å.

The slope fixes F/√μ, so a small relative error in μ enters F at half its size. At lower field g = γ/θ grows as F^(−2/3), and the damping exp(−2g√x) removes the higher extrema. The method fails when too few survive to define a line.

**(c) What the model leaves out**

Each effect below is taken alone, and the same reduced mass, 0.05624, is used to read the field.

*Light holes.* With a light-hole mass of 0.09 m₀, their reduced mass is 0.0384 and their oscillation has a different period. Adding it with weight Ep/6, and with each transverse mass equal to the mass along the field, moves the reading from 49.8 to 48.8 kV/cm. With two hole bands the transverse masses matter, because they set the relative strength of the two oscillations. Transverse reduced masses of 0.042 for heavy and 0.050 for light holes, closer to GaAs near the field axis if mixing of the two bands is neglected, give 48.0 kV/cm. Including that mixing in a parabolic four-band (Luttinger) model, with γ₁ = 6.98, γ₂ = 2.06 and γ₃ = 2.94 to match the masses used here, lowers it further, to about 47.0 kV/cm. All these values are fits over n = 1 to 8. Because the two oscillations beat, the reading depends on the range fitted: in the four-band model n = 1 to 6 gives about 49.0 and n = 3 to 8 about 44.9 kV/cm. With light holes present, dropping the first extrema does not improve the result.

*Direction of the field.* The heavy-hole mass 0.35 m₀ belongs to a field along [001]. Along [111] it is roughly 0.9 m₀, giving μ = 0.0624. Reading that spectrum with the assumed mass gives 49.8·√(0.0562/0.0624) = 47.3 kV/cm. This is for heavy holes alone. With light holes and band mixing included as well, the reading for a field along [111] falls to roughly 45 kV/cm.

*Gap.* At roughly 4.5×10⁻⁴ eV/K, a sample 10 K warmer than assumed has a gap 0.0045 eV below the value used. Every W is then read too small by δ = 0.0045 eV, and W^(3/2) by about (3/2)√W δ. This loss grows with W, so the slope falls, and the reading is 48.8 kV/cm.

*Non-parabolic bands.* Let w(k) be the pair energy above the gap for motion along the field. In momentum space z = i d/dk, so [w(k) + iF d/dk]φ = Wφ and

φ(k) = exp[−(i/F)∫(W − w)dq], q from 0 to k.

The value at zero separation is the integral of φ(k) over k. Its main contributions come from the two points where w(k) = W. Their phase difference is, after integration by parts,

Φ = (2/F) ∫ k dw, w from 0 to W.

For k = √(2μw) this returns (4/3)x^(3/2). Now let the conduction energy e obey e(1 + ae) = k²/(2mₑ), with the rough two-band estimate a = (1 − mₑ)²/Eg = 0.61 eV⁻¹. At given W, k is larger, Φ grows faster and the extrema crowd together. Setting Φ = nπ for n = 1 to 8 gives an apparent 48.8 kV/cm, where parabolic bands would give 50.0. Coupling to transverse motion is neglected in this estimate.

*Electron-hole attraction.* Take a static dielectric constant ϵ = 12.9. Let k = √(2μW) and ν = μ/(ϵk). At distances r well above 1/k but well below the turning point, an outgoing Coulomb wave has the extra phase ν ln(2kr) + arg Γ(1 − iν), where Γ is the gamma function. From such a distance r₀ to the turning point z_t = W/F, the attraction adds to first order

ν ∫ dz/(z√(1 − z/z_t)) = ν ln(4z_t/r₀).

The sum does not depend on r₀. Since kz_t = x^(3/2), the path out and back gives

ΔΦ = 2ν ln(8x^(3/2)) + 2 arg Γ(1 − iν).

Levels 4 to 8 of a half-line problem with potential Fz − 1/(ϵz) confirm this within 0.018 rad. Over the fitted range ΔΦ falls as W rises, so the total phase grows more slowly and the extrema spread. Setting Φ + ΔΦ = nπ for n = 2 to 9 gives 50.9 kV/cm, again against 50.0. The attraction also changes amplitudes near the gap, which this estimate omits. The estimate is therefore rough: a full three-dimensional broadened spectrum reads about 50.5 kV/cm against 49.8 without attraction, an upward shift nearer 1.4 % than 1.9 %.

*Beside a real GaAs layer.* The parameters are rough typical ones, and 50 kV/cm is about one eighth of a rough breakdown field of 400 kV/cm. Tunnelling across the gap is negligible: a two-band estimate for light holes gives a factor e^(−S) with S roughly 380. The last extremum used lies 0.18 eV above the gap, below the split-off edge at roughly 0.34 eV. The exciton binding energy, 0.0046 eV, is smaller than the half width. For these numbers the listed effects move the reading by about 1 to 6 % each, more than the 0.4 % bias of the fit. The largest shifts, 5 to 6 % each, come from the light holes with band mixing and from using the [001] mass for a field along [111]. Together these two lower the reading by about 10 %. The shifts differ in sign and need not add. A field that varies over the probed depth and a half width that grows with energy are not sized here.

The values computed by the program are in the numerical output below.

Computed results

```
input field: 5.0000e-04 V/A = 50.00 kV/cm
gap (rough): 1.42 eV
masses e, hh, lh, hh[111] (rough): 0.067 0.35 0.09 0.9 m0
reduced masses hh, lh, hh[111]: 0.05624 0.03841 0.06236 m0
half width (rough): 0.0080 eV
momentum energy Ep (rough): 25.0 eV
static dielectric constant (rough): 12.9
theta: 0.02568 eV
length 1/kappa: 51.36 A
half width / theta: 0.3115
grid vs Airy density, largest relative error: 9.2e-05
largest relative effect of field there: 0.048
convolution vs closed form, largest error: 1.7e-06
extremum phase law, largest error n=3..8: 0.0109 rad
n, W_n (eV), W_n^1.5 (eV^1.5), change of eps2
0  0.01472  0.001786  -0.01933
1  0.04676  0.010112  +0.01013
2  0.07317  0.019793  -0.00473
3  0.09510  0.029327  +0.00356
4  0.11506  0.039027  -0.00232
5  0.13328  0.048660  +0.00195
6  0.15046  0.058361  -0.00143
7  0.16663  0.068022  +0.00127
8  0.18212  0.077723  -0.00099
slope n=1..8: 0.009657 eV^1.5
slope n=3..8: 0.009676 eV^1.5
sqrt(2 m0)/hbar: 0.51232 eV^-0.5 A^-1
recovered field n=1..8: 4.9791e-04 V/A = 49.79 kV/cm
recovered field n=3..8: 4.9892e-04 V/A = 49.89 kV/cm
relative error n=1..8: -0.42 %
relative error n=3..8: -0.22 %
input 3.0e-04 V/A, recovered: 2.9835e-04 V/A
input 8.0e-04 V/A, recovered: 7.9734e-04 V/A
mixed signal (phase pi/3), n=2..8: 4.9773e-04 V/A = 49.77 kV/cm
apparent field with light holes added: 4.8807e-04 V/A = 48.81 kV/cm
apparent field, hh[111] mass but [001] assumed: 4.7279e-04 V/A = 47.28 kV/cm
gap error for 10 K (rough): 0.0045 eV
apparent field with gap taken too high by this: 4.8774e-04 V/A = 48.77 kV/cm
non-parabolicity alpha: 0.613 1/eV
apparent field, non-parabolic, phase law: 4.8778e-04 V/A = 48.78 kV/cm
exciton binding energy: 0.00460 eV
exciton radius: 121.4 A
Coulomb phase law, largest error: 0.018 rad
apparent field, Coulomb, phase law n=2..9: 5.0930e-04 V/A = 50.93 kV/cm
tunnelling exponent: 377
field / breakdown field (rough): 0.125
split-off edge above gap (rough): 0.34 eV
```
